# Shallow-water theory and gradient catastrophe of a gated electron fluid: a program that tests the result

```python
"""
Result under test: a gated electron fluid without friction,
    v_t + v v_x = -(e/m) U_x,   U_t + (U v)_x = 0,   n = C U / e,
is the shallow-water system (depth U, gravity e/m). Its Riemann invariants are
v +- 2 s with s = sqrt(e U / m), and a simple wave has its gradient
catastrophe at t_star = 2 / (3 max(-dv/dx at t=0)).
Symbols: v fluid velocity, U local gate swing, n sheet density, C gate
capacitance per area, m electron mass, s plasma-wave speed, tau friction time.
Simulations use units with wave number 1, background wave speed 1, density 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import solve_banded


def peak_steepness(v_hat, n_grid):
    """Largest value of -dv/dx, read on an eight times finer grid."""
    slope_hat = 1j * np.arange(n_grid // 2 + 1) * v_hat
    return np.max(-np.fft.irfft(slope_hat, 8 * n_grid) * 8)


def gate_response(kd):
    """Potential response of a sheet at distance d from a gate, over local limit."""
    return 1 / (kd * (1 + 1 / np.tanh(kd)))


def run(v, n, t_end, friction=0.0, gate_depth=0.0, pressure=0.0, stop=np.inf):
    """Spectral RK4 solution of the full two-field fluid equations."""
    n_grid = len(v)
    k = np.arange(n_grid // 2 + 1)
    minus_ik = -1j * k * (k < n_grid / 3)
    kernel = np.ones(len(k))
    if gate_depth > 0:
        kernel[1:] = gate_response(k[1:] * gate_depth)

    def rate(y):
        vel, den = np.fft.irfft(y, n_grid)
        flux = np.fft.rfft(np.array([vel**2 / 2 + pressure * den**2 / 2,
                                     den * vel]))
        flux[0] += kernel * y[1]
        out = minus_ik * flux
        out[0] -= friction * y[0]
        return out

    steps = int(np.ceil(t_end * n_grid / 3))
    dt = t_end / steps
    y = np.fft.rfft(np.array([v, n]))
    times, steep = [0.0], [peak_steepness(y[0], n_grid)]
    for i in range(1, steps + 1):
        a = rate(y)
        b = rate(y + dt / 2 * a)
        c = rate(y + dt / 2 * b)
        d = rate(y + dt * c)
        y = y + dt / 6 * (a + 2 * b + 2 * c + d)
        if i % 4 == 0 or i == steps:
            times.append(i * dt)
            steep.append(peak_steepness(y[0], n_grid))
            if not steep[-1] <= stop * steep[0]:
                break
    return y[0], np.array(times), np.array(steep) / steep[0]


def breaking_time(times, growth):
    """Extrapolate the reciprocal of the steepest slope to zero."""
    assert growth.max() > 6, "the run did not steepen enough to extrapolate"
    i, j = np.argmax(growth > 3), np.argmax(growth > 6)
    inv_i, inv_j = 1 / growth[i], 1 / growth[j]
    return times[j] + inv_j * (times[j] - times[i]) / (inv_i - inv_j)


def grid(n_grid):
    return 2 * np.pi * np.arange(n_grid) / n_grid


# --- Riemann invariants, symbolically, from the density equations
x, t = sp.symbols("x t", real=True)
e_s, m_s, C_s = sp.symbols("e m C", positive=True)
den = sp.Function("n", positive=True)(x, t)
vel = sp.Function("v", real=True)(x, t)
depth, gravity = e_s * den / C_s, e_s / m_s
den_t = -sp.diff(den * vel, x)
vel_t = -vel * sp.diff(vel, x) - e_s / m_s * sp.diff(depth, x)
speed = sp.sqrt(gravity * depth)
for sign in (1, -1):
    inv = vel + 2 * sign * speed
    inv_t = sp.diff(inv, t).subs({sp.diff(den, t): den_t,
                                  sp.diff(vel, t): vel_t})
    assert sp.simplify(inv_t + (vel + sign * speed) * sp.diff(inv, x)) == 0

# --- simple waves in both directions, asymmetric profile on a drift
drift = 0.1


def profile(z):
    return drift + 0.1 * (np.sin(z) + 0.4 * np.sin(2 * z + 0.7))


N = 512
field_errors = []
for sign in (1, -1):
    v_start = profile(grid(N))
    s_start = 1 + sign * (v_start - drift) / 2
    t_star_test = 2 / (3 * peak_steepness(np.fft.rfft(v_start), N))
    label = np.linspace(0, 2 * np.pi, 100001)
    ray = profile(label) + sign * (1 + sign * (profile(label) - drift) / 2)
    closing = -np.diff(ray) / np.diff(label)
    assert abs(1 / closing.max() / t_star_test - 1) < 1e-4
    t_cmp = 0.7 * t_star_test
    v_hat, _, growth = run(v_start, s_start**2, t_cmp)
    assert abs(growth[-1] * (1 - 0.7) - 1) < 1e-3
    pos = (label + ray * t_cmp)[::250]
    modes = np.arange(1, N // 2)
    v_run = (v_hat[0].real + 2 * np.real(
        np.exp(1j * np.outer(pos, modes)) @ v_hat[1:N // 2])) / N
    field_errors.append(np.max(np.abs(v_run - profile(label[::250]))))
assert max(field_errors) < 1e-5

# --- finite gate distance: finite-difference Poisson solution, wave number 1
for kd in (0.1, 0.5, 1.5):
    h = kd / 100
    below = int(12 / h)
    size = below + 99
    band = np.ones((3, size))
    band[1] = -2 - h**2
    source = np.zeros(size)
    source[below - 1] = -h
    phi = solve_banded((1, 1), band, source)[below - 1]
    assert abs(phi / (kd * gate_response(kd)) - 1) < 1e-3

# --- friction law for breaking, weak-damping case
amp = 0.04
t_free = 2 / (3 * amp)
tau_test = 1.5 * t_free
v_start = amp * np.sin(grid(N))
law = -2 * tau_test * np.log(1 - t_free / (2 * tau_test))
_, times, growth = run(v_start, (1 + v_start / 2)**2, 1.1 * law,
                       friction=1 / tau_test, stop=6.2)
damped_test_ratio = breaking_time(times, growth) / law
assert abs(damped_test_ratio - 1) < 0.03

# --- worked example: rough values of a cryogenic AlGaN/GaN channel
q, hbar, eps0 = const.e, const.hbar, const.epsilon_0
mass_ratio, barrier, eps_r, swing = 0.2, 20e-9, 9.0, 1.0
mobility_cold, mobility_warm, temperature = 2.0, 0.18, 10.0
wavelength, v_amp = 2000e-9, 1.2e5
phonon_ev, gap_ev, breakdown = 0.092, 3.4, 3e8
mass = mass_ratio * const.m_e
cap = eps_r * eps0 / barrier
n0 = cap * swing / q
s0 = np.sqrt(q * swing / mass)
k0 = 2 * np.pi / wavelength
slope0 = k0 * v_amp
t_star = 2 / (3 * slope0)
unit_t = 1 / (s0 * k0)
tau_cold, tau_warm = mass * mobility_cold / q, mass * mobility_warm / q
t_damped = -2 * tau_cold * np.log(1 - t_star / (2 * tau_cold))

v_start = v_amp / s0 * np.sin(grid(N))
n_start = (1 + v_start / 2)**2
T = t_star / unit_t
_, times, growth = run(v_start, n_start, T, stop=6.2)
t_run = breaking_time(times, growth) * unit_t
assert abs(t_run / t_star - 1) < 1e-3

# velocity ripple on uniform density: not a simple wave
growth_simple = run(v_start, n_start, 0.8 * T)[2][-1]
growth_split = run(v_start, np.ones(N), 0.8 * T)[2][-1]
assert growth_split < 0.5 * growth_simple

# friction in the example
_, times, growth = run(v_start, n_start, 1.3 * t_damped / unit_t,
                       friction=unit_t / tau_cold, stop=6.2)
t_damped_run = breaking_time(times, growth) * unit_t
assert abs(t_damped_run / t_damped - 1) < 0.10
growth_warm = run(v_start, n_start, T, friction=unit_t / tau_warm)[2]
assert growth_warm.max() < 1.001

# finite gate distance, without and with friction, on two meshes: growth at
# t_star, and the time up to which both meshes give the same slope within 1 %
meshes = (384, 768)
gate_rows = []
for fr in (0.0, unit_t / tau_cold):
    histories = []
    for mesh in meshes:
        v_m = v_amp / s0 * np.sin(grid(mesh))
        histories.append(run(v_m, (1 + v_m / 2)**2, 3 * T, friction=fr,
                             gate_depth=k0 * barrier, stop=50)[1:])
    common = np.linspace(0, min(h[0][-1] for h in histories), 2001)
    coarse, fine = [np.interp(common, *h) for h in histories]
    agree = np.abs(coarse / fine - 1) < 0.01
    last = len(common) - 1 if agree.all() else np.argmin(agree) - 1
    at_star = [np.interp(T, *h) for h in histories]
    shift = abs(at_star[1] / at_star[0] - 1)
    assert common[last] > T and shift < 0.01
    assert at_star[1] < 10
    gate_rows.append((at_star[1], shift, common[last] * unit_t,
                      fine[:last + 1].max()))

# collisionless Fermi pressure, same initial velocity and density
v_fermi = hbar * np.sqrt(2 * np.pi * n0) / mass
_, times, growth = run(v_start, n_start, 1.3 * T,
                       pressure=0.75 * (v_fermi / s0)**2, stop=6.2)
t_pressure = breaking_time(times, growth) * unit_t
e_fermi = mass * v_fermi**2 / 2
t_ee = hbar * e_fermi / (const.k * temperature)**2

# electron energy and vertical field at the initial crest, and the largest
# lateral field anywhere in the initial wave
crest_n = (1 + v_amp / (2 * s0))**2
e_fast = mass * (v_amp + v_fermi * crest_n)**2 / 2 / q
mass_rise = 2 * e_fast * (1 - mass_ratio)**2 / gap_ev
lateral = np.max(np.abs(np.gradient(swing * n_start, wavelength / N)))
vertical = swing * crest_n / barrier

print(f"Effective mass: {mass_ratio:.2f} m_e")
print(f"Gate barrier: {barrier*1e9:.0f} nm, relative permittivity {eps_r:.1f}")
print(f"Gate swing: {swing:.2f} V")
print(f"Wavelength: {wavelength*1e9:.0f} nm")
print(f"Velocity amplitude: {v_amp*100:.2e} cm/s")
print(f"Gate capacitance: {cap*100:.3f} uF/cm2")
print(f"Sheet density: {n0*1e-4:.3e} cm^-2")
print(f"Plasma-wave speed s0: {s0*100:.3e} cm/s")
print(f"Velocity amplitude / s0: {v_amp/s0:.4f}")
print(f"Wave frequency s0/wavelength: {s0/wavelength*1e-12:.3f} THz")
print(f"Largest initial -dv/dx: {slope0*1e-12:.4f} 1/ps")
print(f"Catastrophe time t_star, formula: {t_star*1e12:.4f} ps")
print(f"Catastrophe time, full fluid run: {t_run*1e12:.4f} ps")
print(f"Distance travelled s0*t_star: {s0*t_star*1e9:.0f} nm")
print(f"Test waves, largest field error / s0: {max(field_errors):.1e}")
print(f"Slope growth at 0.8 t_star, simple wave: {growth_simple:.3f}")
print(f"Slope growth at 0.8 t_star, uniform density: {growth_split:.3f}")
print(f"Mobility at {temperature:.0f} K: {mobility_cold*1e4:.0f} cm2/Vs")
print(f"Friction time at {temperature:.0f} K: {tau_cold*1e12:.3f} ps")
print(f"s0*k*tau at {temperature:.0f} K: {tau_cold/unit_t:.2f}")
print(f"t_star/(2 tau) at {temperature:.0f} K: {t_star/(2*tau_cold):.3f}")
print(f"Breaking time with friction, formula: {t_damped*1e12:.3f} ps")
print(f"Breaking time with friction, run (straight-line extrapolation, slightly late): {t_damped_run*1e12:.3f} ps")
print(f"Weak-friction test, run (same extrapolation)/formula: {damped_test_ratio:.4f}")
print(f"Mobility at 300 K: {mobility_warm*1e4:.0f} cm2/Vs")
print(f"Friction time at 300 K: {tau_warm*1e12:.3f} ps")
print(f"Slope at t_star / initial slope, 300 K: {growth_warm[-1]:.4f}")
print(f"k*d for the gate: {k0*barrier:.4f}")
print(f"Gate response at k / local value: {gate_response(k0*barrier):.4f}")
for name, row in zip(("no friction", "10 K friction"), gate_rows):
    print(f"Finite gate distance, {name}: growth at t_star {row[0]:.3f}")
    print(f"  shift from {meshes[0]} to {meshes[1]} points: {row[1]*100:.4f} %")
    print(f"  meshes agree within 1 % until {row[2]*1e12:.2f} ps")
    print(f"  largest slope growth up to then: {row[3]:.2f}")
print(f"Length of those runs at most: {3*t_star*1e12:.2f} ps")
print(f"Fermi velocity: {v_fermi*100:.3e} cm/s")
print(f"Fermi energy: {e_fermi/q*1e3:.1f} meV")
print(f"Electron-electron time near equilibrium (order only): {t_ee*1e12:.0f} ps")
print(f"Breaking time with Fermi pressure, run: {t_pressure*1e12:.4f} ps")
print(f"Fastest electron at initial crest, collisionless limit: {e_fast*1e3:.1f} meV")
print(f"Optical phonon energy (rough input): {phonon_ev*1e3:.0f} meV")
print(f"Band gap (rough input): {gap_ev:.1f} eV")
print(f"Mass increase at that energy: {mass_rise*100:.1f} %")
print(f"Largest initial lateral field: {lateral*1e-8:.5f} MV/cm")
print(f"Largest initial vertical field, channel electrons' part only: {vertical*1e-8:.3f} MV/cm")
print(f"Breakdown field (rough input): {breakdown*1e-8:.0f} MV/cm")
print("success")
```

Output:

```
Effective mass: 0.20 m_e
Gate barrier: 20 nm, relative permittivity 9.0
Gate swing: 1.00 V
Wavelength: 2000 nm
Velocity amplitude: 1.20e+07 cm/s
Gate capacitance: 0.398 uF/cm2
Sheet density: 2.487e+12 cm^-2
Plasma-wave speed s0: 9.378e+07 cm/s
Velocity amplitude / s0: 0.1280
Wave frequency s0/wavelength: 0.469 THz
Largest initial -dv/dx: 0.3770 1/ps
Catastrophe time t_star, formula: 1.7684 ps
Catastrophe time, full fluid run: 1.7684 ps
Distance travelled s0*t_star: 1658 nm
Test waves, largest field error / s0: 8.7e-08
Slope growth at 0.8 t_star, simple wave: 5.000
Slope growth at 0.8 t_star, uniform density: 0.575
Mobility at 10 K: 20000 cm2/Vs
Friction time at 10 K: 2.274 ps
s0*k*tau at 10 K: 6.70
t_star/(2 tau) at 10 K: 0.389
Breaking time with friction, formula: 2.239 ps
Breaking time with friction, run (straight-line extrapolation, slightly late): 2.259 ps
Weak-friction test, run (same extrapolation)/formula: 1.0091
Mobility at 300 K: 1800 cm2/Vs
Friction time at 300 K: 0.205 ps
Slope at t_star / initial slope, 300 K: 0.0161
k*d for the gate: 0.0628
Gate response at k / local value: 0.9397
Finite gate distance, no friction: growth at t_star 5.127
  shift from 384 to 768 points: 0.0010 %
  meshes agree within 1 % until 5.31 ps
  largest slope growth up to then: 23.33
Finite gate distance, 10 K friction: growth at t_star 2.216
  shift from 384 to 768 points: 0.0002 %
  meshes agree within 1 % until 5.31 ps
  largest slope growth up to then: 2.84
Length of those runs at most: 5.31 ps
Fermi velocity: 2.288e+07 cm/s
Fermi energy: 29.8 meV
Electron-electron time near equilibrium (order only): 26 ps
Breaking time with Fermi pressure, run: 1.7224 ps
Fastest electron at initial crest, collisionless limit: 81.7 meV
Optical phonon energy (rough input): 92 meV
Band gap (rough input): 3.4 eV
Mass increase at that energy: 3.1 %
Largest initial lateral field: 0.00403 MV/cm
Largest initial vertical field, channel electrons' part only: 0.566 MV/cm
Breakdown field (rough input): 3 MV/cm
success
```
